# Why does LDA put the 4f band of a lanthanide at the Fermi level?

A spin-unpolarized LDA calculation on praseodymium or neodymium metal gives a narrow 4f band that the Fermi level cuts. Read as a spectrum, this predicts a very large density of states at the Fermi level and a fractional 4f count that drifts with any change in the chemical potential. Most lanthanide metals show neither. Their 4f count is an integer, and the energies for removing and adding a 4f electron lie on opposite sides of the Fermi level, roughly several eV apart. A moderate shift of the 4f level, by hand or by better relativity, does not help, because self-consistency turns it into a change of occupation and brings the level back. Only a shift large enough to nearly empty or fill the shell unpins it. The cause is the shape of the energy as a function of the 4f occupation.

Hartree atomic units are used, and a temperature \(T\) means \(k_BT\).

## The exact energy of a shell

Take \(g=14\) degenerate spin-orbitals with one repulsion \(U>0\) per pair, no multiplets and no hybridization, so that \(\hat n=\sum_i\hat n_i\) is conserved. Since \(\hat n_i^2=\hat n_i\), we have \(\sum_{i<j}\hat n_i\hat n_j=\tfrac12(\hat n^2-\hat n)\), and
\[
\hat H=\varepsilon\hat n+\tfrac U2\hat n(\hat n-1),\qquad E_N=\varepsilon N+\tfrac U2N(N-1).
\]
A fractional occupation \(n=M+\omega\), with \(M\) an integer and \(0\le\omega\le1\), can only be an ensemble average. The exact energy is the least \(\sum_Np_NE_N\) with \(p_N\ge0\), \(\sum p_N=1\) and \(\sum p_NN=n\). Let \(L\) be the straight line through \(E_M\) and \(E_{M+1}\). The difference \(E_N-L(N)\) is a quadratic in \(N\) with leading coefficient \(U/2\) and zeros at \(M\) and \(M+1\), so
\[
E_N-L(N)=\tfrac U2(N-M)(N-M-1). \tag{1}
\]
This is never negative at an integer \(N\). Because \(L\) is linear, \(\sum p_NE_N\ge\sum p_NL(N)=L(n)\), and the weights \(p_M=1-\omega\), \(p_{M+1}=\omega\) reach the bound:
\[
E_{\rm ex}(n)=(1-\omega)E_M+\omega E_{M+1}.
\]
The slope is \(E_{M+1}-E_M=\varepsilon+UM\). It is constant between integers and jumps by \(U\) at each.

A large reservoir at chemical potential \(\mu\) selects the minimum of \(E-\mu n\). That function falls while the slope of \(E\) is below \(\mu\) and rises afterwards, so
\[
n=M\quad\text{for}\quad\varepsilon+U(M-1)<\mu<\varepsilon+UM .
\]
The occupation is a staircase whose plateaus with \(0<M<g\) have width \(U\). The empty shell persists for all lower \(\mu\) and the full shell for all higher \(\mu\). On a plateau of finite width, with \(T\) small against the distance of \(\mu\) from both edges, all states with \(M\) electrons are equally likely, and a given orbital is filled with probability \(M/g\). The Lehmann sum for its spectral function then has a removal peak of weight \(M/g\) at \(E_M-E_{M-1}=\varepsilon+U(M-1)\) and an addition peak of weight \(1-M/g\) at \(\varepsilon+UM\). They straddle \(\mu\), a distance \(U\) apart.

## The LDA energy

With occupations \(f_i\), write \(E=\sum_if_i\langle\phi_i|\hat h|\phi_i\rangle+E_{\rm Hxc}[\rho]\) and \(\rho=\sum_if_i|\phi_i|^2\), where \(\hat h\) does not depend on the density. A change of \(f_i\) acts directly and through the orbitals. The direct part is \(\langle\phi_i|\hat h+v_{\rm Hxc}|\phi_i\rangle=\epsilon_i\). For the indirect part, \(\delta E/\delta\phi_j^*=f_j(\hat h+v_{\rm Hxc})\phi_j=f_j\epsilon_j\phi_j\), so it equals \(\sum_jf_j\epsilon_j\,\partial\langle\phi_j|\phi_j\rangle/\partial f_i\), which vanishes by normalization. This is Janak's theorem, \(\partial E/\partial f_i=\epsilon_i\). For a spherical, unpolarized shell \(f_i=n/g\), and \(dE/dn=\sum_i\epsilon_f/g=\epsilon_f(n)\).

To see the curvature, freeze the orbitals at \(n_0\). Then \(\rho=\rho_0+(n-n_0)\rho_f\), where \(\rho_f\) is the spherical density of one f electron. The \(\hat h\) term is linear in \(n\). The Hartree energy is quadratic in \(\rho\), and for spherical densities \(1/r_{12}\) averages to \(1/r_>\). The LDA term \(\int e_{\rm xc}(\rho)\,d^3r\) is differentiated pointwise, with \(f_{\rm xc}=e_{\rm xc}''\). Hence
\[
E_{\rm fr}''=F^0+\int f_{\rm xc}\,\rho_f^2\,d^3r,\qquad F^0=\iint\frac{\rho_f(r)\rho_f(r')}{r_>}\,d^3r\,d^3r' .
\]
This is the mechanism. A straight line between integers needs the Hartree curvature cancelled, by the kernel and by the relaxation treated below. The LDA kernel is negative but contributes little: for one to three f electrons in praseodymium, even with the 4f density alone it would cancel less than a fifth of \(F^0\). It behaves roughly as \(\rho^{-2/3}\) of the total density, so the dense core around the 4f shell weakens it further. A local function of a smoothly growing density also has no means to form a kink at an integer.

Relaxation lowers the curvature. If the self-consistent state is a minimum over the orbitals at fixed occupations, then \(D(n)=E_{\rm fr}(n)-E_{\rm rel}(n)\ge0\) with \(D(n_0)=0\). So \(n_0\) minimizes \(D\), \(D''(n_0)\ge0\), and \(E_{\rm rel}''\le E_{\rm fr}''\). Identifying the LDA curvature with \(F^0\) is therefore a mistake.

The model of such a functional is the smooth curve that is right at the integers:
\[
E_s(n)=\varepsilon n+\tfrac U2n(n-1),\qquad \epsilon_f(n)=E_s'=\varepsilon+U(n-\tfrac12).
\]
Equation (1) holds for a real argument, and at \(n=M+\omega\) it gives
\[
E_s-E_{\rm ex}=-\tfrac U2\,\omega(1-\omega).
\]
The smooth curve favours fractional occupation, by \(U/8\) at half-integers. The condition \(d(E_s-\mu n)/dn=0\) reads
\[
\epsilon_f(n^*)=\mu,\qquad n^*=\frac{\mu-\varepsilon}{U}+\frac12 ,
\]
and it is a stable minimum because \(E_s''=U>0\). It lies in \(0<n^*<g\) for \(\varepsilon-U/2<\mu<\varepsilon+U(g-\tfrac12)\), a window of width \(gU\). A level below \(\mu\) draws charge and rises, and a level above \(\mu\) loses charge and falls. Outside the window the shell is empty or full and is not pinned. As \(U\to0\) the window closes and the two pictures agree.

## In what sense the curvature is \(U\)

A real LDA curve is not a parabola. Integration by parts gives \(\int_M^{M+1}(M+1-n)E''dn=-E'(M)+E(M+1)-E(M)\) and \(\int_{M-1}^{M}(n-M+1)E''dn=E'(M)-E(M)+E(M-1)\). Adding them cancels \(E'(M)\):
\[
E(M+1)+E(M-1)-2E(M)=\int_{M-1}^{M+1}\bigl(1-|n-M|\bigr)E''(n)\,dn. \tag{2}
\]
The hat-weighted curvature equals the second difference of the functional's own integer energies. It is the physical \(U\) only as far as those energies are accurate. The exact curve satisfies (2) as well, with \(E''=U\,\delta(n-M)\): LDA spreads over the interval what the exact energy concentrates at the integer.

For the sag, let \(\Delta(t)\) be \(E(M+t)\) minus the chord, so \(\Delta(0)=\Delta(1)=0\) and \(\Delta''=E''\). By parts, \(\int_0^{1/2}\tfrac t2\Delta''dt=\tfrac14\Delta'(\tfrac12)-\tfrac12\Delta(\tfrac12)\) and \(\int_{1/2}^1\tfrac{1-t}2\Delta''dt=-\tfrac14\Delta'(\tfrac12)-\tfrac12\Delta(\tfrac12)\). Therefore
\[
\Delta(\tfrac12)=-\int_0^1\tfrac12\min(t,1-t)\,E''(M+t)\,dt, \tag{3}
\]
which is \(-U/8\) for constant curvature, since the weight integrates to \(1/8\).

## A band of finite width

Give the level a Lorentzian shape of half-width \(\Gamma\). Integrating it up to \(\mu\) gives \(n=g[\tfrac12+\tfrac1\pi\arctan((\mu-\epsilon_f)/\Gamma)]\). Solving for the argument and using \(\tan(\theta-\pi/2)=-\cot\theta\),
\[
\epsilon_f-\mu=\Gamma\cot(\pi n/g).
\]
The band centre stays within a few \(\Gamma\) of \(\mu\) unless \(n\) is near \(0\) or \(g\). At fixed \(\mu\), \(dn=-D_f\,d\epsilon_f\), with \(D_f=(g/\pi\Gamma)/[1+(\epsilon_f-\mu)^2/\Gamma^2]\) the f density of states at \(\mu\). Inserting this in \(d\epsilon_f=d\varepsilon+U\,dn\) gives
\[
\frac{d\epsilon_f}{d\varepsilon}=\frac1{1+UD_f}.
\]
For \(UD_f\gg1\) a shift of the bare level becomes a change of occupation.

## What the error is

The pinning of the Kohn–Sham level is not itself the error. The exact Kohn–Sham system of the symmetric shell has \(g\) equal levels \(v_s\) that must hold \(n\) electrons, so \(n/g=[1+e^{(v_s-\mu)/T}]^{-1}\), or
\[
v_s-\mu=T\ln\frac{g-n}{n}.
\]
On a plateau with \(0<M<g\), \(n\) differs from \(M\) only by exponentially small amounts, so \(v_s\) follows \(\mu\), and \(v_{\rm Hxc}=v_s-\varepsilon\) sweeps a range \(U\) at practically fixed \(n\). At \(T\to0\) this is the derivative discontinuity. Any degenerate, partly filled one-particle level sits at \(\mu\). LDA errs in replacing the jump by a ramp of slope \(U\), which destroys the plateau, and the user errs in reading the level as an excitation energy.

DFT+U restores the kinks by giving up the orbital symmetry. For independent occupations \(\langle\hat n_i\hat n_j\rangle=f_if_j\), and \(\sum_{i<j}f_if_j=\tfrac12(n^2-\sum f_i^2)\). Subtracting \(E_s\) and using \(n=\sum f_i\),
\[
E_{\rm HF}=E_s+\tfrac U2\sum_if_i(1-f_i).
\]
If two orbitals are fractional with \(f_1\ge f_2\), moving \(\delta>0\) from the second to the first raises \(\sum f_i^2\) by \(2\delta(f_1-f_2)+2\delta^2>0\) and lowers the energy. The minimum therefore has at most one fractional orbital, with \(f=\omega\), and the added term \(\tfrac U2\omega(1-\omega)\) turns \(E_s\) into \(E_{\rm ex}\). The levels are \(\partial E_{\rm HF}/\partial f_i=\varepsilon+U(n-f_i)\), which at \(n=M\) are the removal and addition energies. The symmetric point \(f_i=n/g\) has equal levels and is stationary too. It is the maximum at fixed \(n\), and a DFT+U calculation held there by symmetry stays pinned.

Spin polarization unpins only the half-filled shell. Take \(E_s-Im^2/4\) with \(m=n_\uparrow-n_\downarrow\) and \(0<I<2U\). At fixed \(n\) the energy falls with \(|m|\), so \(m=n\) for \(n\le7\) and \(m=14-n\) above. The slope is \(\varepsilon+U(n-\tfrac12)\mp Im/2\) on the two sides, with curvature \(U-I/2>0\) on both, so the partly filled spin shell is still pinned. At \(n=7\) the slope jumps from \(\varepsilon+6.5U-7I/2\) to \(\varepsilon+6.5U+7I/2\), a plateau of width \(7I\).

The exact side has limits too. Hybridization breaks the conservation of \(\hat n\) and rounds the kinks. When \(\mu\) lies close to a plateau edge the valence is truly mixed. Because many orbitals hybridize at once, this range can be many times the width \(\Gamma\) of a single orbital. Even on a plateau, a Kondo resonance can put real f weight at \(\mu\). Multiplets make the jumps depend on \(M\).

## Numbers for praseodymium

The atom is Pr (\(Z=59\)) in spherical LDA (Slater exchange, VWN correlation) with the scalar ZORA kinetic operator \(\mathbf p\cdot\frac{c^2}{2c^2-V}\mathbf p\). Here \(V=-Z/[r(1+0.53625x)^2]\) with \(x=rZ^{1/3}/0.8853\) is a fixed screened nuclear potential, so that \(\hat h\) is independent of the density. The digits below belong to this choice. Taking instead the frozen Kohn–Sham potential of Pr\(^+\) lowers the energy differences and slopes by \(1\)–\(2\times10^{-3}\) Ha and raises \(U\) by \(5\times10^{-4}\) Ha, and the basis leaves two or three units of uncertainty in the fifth decimal. Two paths are followed for \(1\le n\le3\). On the ion [Xe]4f\(^n\) the slope is \(\epsilon_f\). On Pr\(^+\) 4f\(^n\)5d\(^{3-n}\)6s\(^1\) the electron moves to 5d and screens the hole, Janak's theorem gives the slope \(\epsilon_f-\epsilon_d\), and \(\mu\) is a chosen energy offset between the two shells, equal to \(\epsilon_f-\epsilon_d\) at the minimum of \(E-\mu n\). It stands in for the chemical potential of the model and is not a fixed reservoir level, since \(\epsilon_d\) itself changes with \(n\). The charge \(+1\) is chosen to keep all levels well bound.

At \(n=2\) in the ion, \(F^0=0.9185\) Ha (24.99 eV) and the kernel term is \(-0.0142\) Ha, so the frozen curvature is \(0.9185-0.0142=0.9043\) Ha. Relaxation lowers it to 0.6443 Ha. The second difference is \(-0.8035+1.4454=0.6419\) Ha (17.47 eV). On the screened path \(E_2-E_1=-0.22790\) and \(E_3-E_2=-0.06053\) Ha, so
\[
U=-0.06053+0.22790=0.16737\ \text{Ha}=4.55\ \text{eV},
\]
equal to the hat average (2). That this lies below the ionic value is a numerical finding, since the inequality above compares frozen and relaxed values on one path.

The chords through the LDA integer energies stand in for the exact curve, with \(\varepsilon=E_2-E_1-U=-0.3953\) Ha. Choose \(\mu\) three quarters up the \(n=2\) plateau: \(\mu=-0.22790+0.75\times0.16737=-0.10237\) Ha. At the chosen 300 K the exact model has \(n=2.000000\). The removal peak lies at \(-0.22790+0.10237=-0.12553\) Ha (\(-3.42\) eV) from \(\mu\) with weight \(2/14=0.1429\), and the addition peak at \(-0.06053+0.10237=0.04184\) Ha (1.14 eV) with weight 0.8571. The smooth model gives \(n^*=1.75+0.5=2.25\) and a window \(14U=2.343\) Ha.

The LDA atom itself has its minimum at \(n^*=2.215\), with the level at \(\mu\) well within the tested tolerance of \(5\times10^{-4}\) Ha. It misses 2.25 because its curvature is not constant: it falls from 0.1942 Ha at \(n=1.25\) to 0.1350 Ha at \(n=2.75\). The slope is thus concave in \(n\). At \(n=2\) it is \(-0.1377\) Ha, above the model value \(-0.3953+1.5\times0.16737=-0.1442\) Ha, and it reaches \(\mu\) sooner. For the same reason the sag at \(n=2.5\) is \(-0.01836\) Ha, as (3) gives, and not \(-U/8=-0.02092\) Ha.

The output shows pinning even without a chosen offset. The slope \(\epsilon_f-\epsilon_d\) is \(-0.05858\) Ha at \(n=2.5\) and \(+0.00880\) Ha at \(n=3\). Along this path, with 6s held at one electron, the Pr\(^+\) ion in LDA has its minimum at a fractional \(n\) between these, near \(n=2.93\), with 4f and 5d degenerate, although the integer energies favour \(n=3\). This is a constrained minimum, since the 6s level lies below both. It also needs the relativistic shift: without it the slope is still about \(-0.07\) Ha at \(n=3\) and the minimum sits at the end of the path.

With the chosen \(\Gamma=0.004\) Ha, self-consistency gives \(n=2.2923\) and \(\epsilon_f-\mu=0.004\cot(2.2923\pi/14)=0.00708\) Ha. Then \(D_f=269.7\) Ha\(^{-1}\), \(UD_f=45.14\), and the response is \(1/46.14=0.02167\). A bare shift of 0.1 Ha moves the level by 0.00282 Ha and \(n\) by \((0.00282-0.1)/0.16737=-0.5806\). The level moves more than the linear estimate 0.00217 Ha because \(D_f\) drops as the shell empties. Relativity gives a shift of this order in the ion (and on the screened path, where it raises \(\epsilon_f-\epsilon_d\) at \(n=2\) by about 0.11 Ha): at \(n=2\) it raises \(\epsilon_f\) from \(-1.2370\) to \(-1.1076\) Ha, expands \(\langle r\rangle_{4f}\) from 0.9612 to 1.0109 bohr and lowers the curvature from 0.6726 to 0.6443 Ha. The value \(n=2.2923\) should not be set against the exact \(n=2\) above, which holds for \(\Gamma=0\). If this \(\Gamma\) is read as the hybridization of each orbital, second order in a wide band changes the exact occupation by \(12\Gamma/(\pi\times0.04184)-2\Gamma/(\pi\times0.12553)\approx0.35\), so at this \(\mu\) the exact shell is itself mixed-valent. The integer plateau needs a much smaller \(\Gamma\) or a \(\mu\) farther from the edge.

The exact Kohn–Sham level lies \(0.000950\ln(12/2)=0.001702\) Ha above \(\mu\) at fractions 0.25, 0.5 and 0.75 of the plateau, while \(v_{\rm Hxc}\) goes through 0.21092, 0.25276 and 0.29460 Ha. At \(n=2.25\), \(E_s=-0.65400\) Ha, and adding \(\tfrac U2\times0.25\times0.75=0.01569\) Ha gives the chord, \(-0.63831\) Ha. Equal occupations give \(E_{\rm HF}=-0.49597\) Ha. With the chosen \(I=0.025\) Ha the half-filled plateau is 0.175 Ha (4.76 eV), and the curvature elsewhere is 0.15487 Ha.

The numerical check below first tests the radial solver on hydrogenic levels (ZORA 1s: \(-1923.18\) against \(-1923.33\) Ha, a difference below \(10^{-4}\) of the exact value) and on \(F^0=5/8\) for hydrogen 1s. It compares differences of self-consistent total energies with eigenvalues for Janak's theorem, the curvature, (2) and (3), and it finds \(n^*\) from energies alone before comparing the level with \(\mu\). For the model it enumerates all \(2^{14}\) Fock states to obtain the ensemble minimum by linear programming, the spectral weights, the exact Kohn–Sham level and \(E_{\rm HF}\). The broadened occupation is found by quadrature and the spin-polarized plateau by a grid search.

## Numbers as computed

```
Z = 59, c = 137.0360 au, 1 Ha = 27.2114 eV
hydrogenic ZORA 1s: basis -1923.18, exact -1923.33 Ha
[ion] E(2) = -9409.7051 Ha; slope at n = 1, 1.5, 2, 2.5, 3 (Ha):
   -1.79815 -1.44172 -1.10757 -0.79858 -0.51938
[ion] Janak: dE/dn -1.107615, level mean -1.107615 Ha
[ion] E2-E1 = -1.44543, E3-E2 = -0.80352 Ha
[ion] curvature n=2: from E 0.64429, from level 0.64429 Ha
[ion] curvature at n=1.25, 2.75: 0.7130 0.5590 Ha
[ion] U 2nd diff 0.64190 Ha = 17.47 eV, hat average 0.64190 Ha
[ion] E(2.5)-chord -0.07365, Green -0.07365, -U/8 -0.08024 Ha
[scr] E(2) = -9410.8459 Ha; slope at n = 1, 1.5, 2, 2.5, 3 (Ha):
   -0.32359 -0.22654 -0.13770 -0.05858 0.00880
[scr] Janak: dE/dn -0.137718, level mean -0.137718 Ha
[scr] E2-E1 = -0.22790, E3-E2 = -0.06053 Ha
[scr] curvature n=2: from E 0.16854, from level 0.16853 Ha
[scr] curvature at n=1.25, 2.75: 0.1942 0.1350 Ha
[scr] U 2nd diff 0.16737 Ha = 4.55 eV, hat average 0.16737 Ha
[scr] E(2.5)-chord -0.01836, Green -0.01836, -U/8 -0.02092 Ha
F0 = 0.91852 Ha = 24.99 eV, xc kernel -0.01423, frozen 0.90428 Ha
ion n=2 non-rel: eps_f -1.23697, curvature 0.67257 Ha
<r>_4f: ZORA 1.0109, non-rel 0.9612 bohr
model: U = 0.16737, eps = -0.39528, mu = -0.10237 Ha, g = 14
LDA atom: n* = 2.215, level-mu = -1.8e-06 Ha
smooth model: n* = 2.2500, pinned window gU = 2.3432 Ha
T = 300 K, kT = 0.000950 Ha; exact n = 2.000000
removal-mu -0.12553 Ha = -3.42 eV, weight 0.1429
addition-mu 0.04184 Ha = 1.14 eV, weight 0.8571
exact KS, window fraction 0.25: v_s-mu 0.001702, v_Hxc 0.21092 Ha
exact KS, window fraction 0.5: v_s-mu 0.001702, v_Hxc 0.25276 Ha
exact KS, window fraction 0.75: v_s-mu 0.001702, v_Hxc 0.29460 Ha
Gamma = 0.004 Ha: n = 2.2923, level-mu = 0.00708 Ha, D_f = 269.7 /Ha
U*D_f = 45.14, d(level)/d(eps) = 0.02167
bare shift 0.1 Ha: level moves 0.00282 Ha, n moves -0.5806
n=2.25: E_s -0.65400, chord -0.63831, HF equal f -0.49597 Ha
LSDA I = 0.025 Ha: plateau 7I = 0.1750 Ha = 4.76 eV, U-I/2 = 0.15487 Ha
```
